# Langevin saturation: how a static bias lowers differential orientational susceptibility: a numerical check

```python
"""
Result under test: for free classical dipoles mu in a static directing field F,
the differential orientational susceptibility parallel to F obeys
  chi(F)/chi(0) = 3 L'(x) = 1 - x^2/5 + 2 x^4/63 - ...,
  x = mu F/(k T),  L(x) = coth x - 1/x.
c is the cosine of the angle between dipole and field.
Example units: nm, eV, V/nm (1 V/nm = 10 MV/cm), K; dipoles in e nm.
"""
from fractions import Fraction
from math import factorial
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq

nodes, weights = np.polynomial.legendre.leggauss(120)


def average(values, x, y=0.0):
    """Boltzmann average over c with weight exp(x c + y c^2)."""
    exponent = x * nodes + y * nodes**2
    w = weights * np.exp(exponent - exponent.max())
    return np.sum(w * values) / np.sum(w)


def mean_cos(x):
    return average(nodes, x)


def langevin(x):
    return 1 / np.tanh(x) - 1 / x


def ratio_parallel(x):
    return 3 * (1 / x**2 - 1 / np.sinh(x)**2)


def slope(function, x, h=1e-3):
    return (function(x + h) - function(x - h)) / (2 * h)


# Exact expansion from angular moments, without using coth.
c, s = sp.symbols("c s")
moment = [sp.integrate(c**n, (c, -1, 1)) / 2 for n in range(9)]
Z_series = sum(moment[n] * s**n / sp.factorial(n) for n in range(9))
lnZ = sp.series(sp.log(Z_series), s, 0, 8).removeO()
L_series = sp.expand(sp.diff(lnZ, s))
R_series = sp.expand(3 * sp.diff(L_series, s))
assert [L_series.coeff(s, n) for n in (1, 3, 5)] == [
    sp.Rational(1, 3), -sp.Rational(1, 45), sp.Rational(2, 945)]
assert [R_series.coeff(s, n) for n in (0, 2, 4)] == [
    1, -sp.Rational(1, 5), sp.Rational(2, 63)]
kappa4 = moment[4] - 3 * moment[2]**2
assert kappa4 == -sp.Rational(2, 15)

# Closed forms against the Boltzmann average, its slope and its variance.
for x in (0.3, 1.0, 3.0, 8.0):
    assert abs(mean_cos(x) - langevin(x)) < 1e-11
    variance = average(nodes**2, x) - mean_cos(x)**2
    assert abs(3 * variance - ratio_parallel(x)) < 1e-10
    assert abs(slope(mean_cos, x, 1e-4) - variance) < 1e-7

# Leading coefficient from quadrature at a weak field.
x_small = 0.05
variance = average(nodes**2, x_small) - mean_cos(x_small)**2
coefficient = (1 - 3 * variance) / x_small**2
assert abs(coefficient - 0.2) < 1e-4

# Two-sided bound: numerical values and coefficient signs used in its proof.
for x in np.linspace(0.1, 20, 200):
    value = 3 * (average(nodes**2, x) - mean_cos(x)**2)
    assert 1 - x**2 / 5 < value < 1 - x**2 / 5 + 2 * x**4 / 63
order = 40
sinh_over_x = [Fraction(1, factorial(2 * n + 1)) for n in range(order)]
a = [sum(sinh_over_x[j] * sinh_over_x[n - j] for j in range(n + 1))
     for n in range(order)]
assert all(a[n] == Fraction(2**(2 * n + 1), factorial(2 * n + 2))
           for n in range(order))
lower = [Fraction(1), Fraction(-1, 3), Fraction(1, 15)]
upper = lower + [Fraction(-2, 189)]


def product_coefficient(poly, n):
    return sum(poly[j] * a[n - j] for j in range(min(len(poly), n + 1)))


assert all(product_coefficient(lower, n) >= 0 for n in range(1, order))
assert all(product_coefficient(upper, n) <= 0 for n in range(1, order))

# Perpendicular probe: tilt the field and average over the full sphere.
phi = np.arange(48) * 2 * np.pi / 48
side = np.sqrt(1 - nodes[:, None]**2) * np.cos(phi)
for x in (0.2, 0.8, 2.0):
    tilt = 1e-3
    w = weights[:, None] * np.exp(x * nodes[:, None] + tilt * side)
    response = np.sum(w * side) / np.sum(w) / tilt
    assert abs(response - langevin(x) / x) < 1e-6


# Anisotropic polarizability: r = (anisotropy) k T / (2 mu^2).
def anisotropy_factor(r):
    return 1 - 8 * r - 8 * r**2


for r in (0.02, 0.1):
    def moment_with_r(x):
        return average(nodes + 2 * r * x * nodes**2, x, r * x**2)
    drop = slope(moment_with_r, 0.0) - slope(moment_with_r, x_small)
    assert abs(15 * drop / x_small**2 - anisotropy_factor(r)) < 1e-3


# Mean field of other dipoles: linear feedback fraction.
def feedback_factor(feedback):
    return (1 - feedback)**-3


for feedback in (0.05, 0.15):
    def self_consistent(x):
        return brentq(lambda m: m - mean_cos(x + 3 * feedback * m),
                      -1, 1, xtol=1e-15, rtol=1e-14)
    fraction = 1 - slope(self_consistent, x_small) / slope(self_consistent, 0.0)
    assert abs(5 * fraction / x_small**2 / feedback_factor(feedback) - 1) < 3e-3

# Finite sinusoidal probe: Fourier component at the probe frequency.
phase = np.arange(32) * 2 * np.pi / 32
for x, p in ((0.0, 0.1), (0.1, 0.1), (0.05, 0.15)):
    signal = np.array([mean_cos(x + p * np.cos(t)) for t in phase])
    fundamental = 2 * np.mean(signal * np.cos(phase)) / p
    expected = x**2 / 5 + p**2 / 20
    assert abs((1 - 3 * fundamental) / expected - 1) < 0.01


# Empty spherical cavity: match potential and normal displacement.
def cavity_factor(eps):
    return 3 * eps / (2 * eps + 1)


for eps in (2.0, 4.0, 20.0):
    matching = np.array([[1.0, 1.0], [1.0, -2 * eps]])
    inside, outside_dipole = np.linalg.solve(matching, [1.0, eps])
    assert abs(inside - cavity_factor(eps)) < 1e-12

# Example inputs: rough values for an azo dye in a softened polymer.
mu = 0.17
T = 400.0
F = 0.1
density = 0.1
eps_host = 4.0
anisotropy_volume = 0.05
F_probe = 0.01
F_breakdown = 0.2
bulk_modulus = 3e9

kT = const.k * T / const.e
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
x = mu * F / kT
leading = x**2 / 5
reduction = 1 - ratio_parallel(x)
reduction_quad = 1 - 3 * (average(nodes**2, x) - mean_cos(x)**2)
assert abs(reduction - reduction_quad) < 1e-11
reduction_chord = 1 - 3 * langevin(x) / x
polarizability = coulomb * mu**2 / (3 * kT)
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
delta_eps = 4 * np.pi * density * polarizability
eps_drop = delta_eps * reduction
eps_total = eps_host + delta_eps

r = anisotropy_volume / coulomb * kT / (2 * mu**2)
g = cavity_factor(eps_host)
feedback = delta_eps / (3 * eps_host)
p = mu * F_probe / kT
x_break = g * mu * F_breakdown / kT
heating = T * reduction / (1 - reduction)
sheet = const.epsilon_0 * eps_total * 0.1 * F * 1e9 * 100
pressure = 0.5 * const.epsilon_0 * eps_total * (F * 1e9)**2
strain = pressure / bulk_modulus
x_ten = brentq(lambda z: z**2 / 5 / (1 - ratio_parallel(z)) - 1.1, 0.1, 2)

print(f"fourth cumulant of c: {float(kappa4):.5f}")
print(f"quadrature (1-3L')/x^2 at x={x_small}: {coefficient:.5f}")
print("x; leading reduction; full reduction (percent)")
for z in (0.25, 0.5, 1.0, 2.0):
    print(f"{z:.2f}; {20 * z**2:.2f}; {100 * (1 - ratio_parallel(z)):.2f}")
print(f"x where leading term is 10% too large: {x_ten:.3f}")
print("EXAMPLE, rough inputs")
print(f"dipole: {mu:.2f} e nm")
print(f"temperature: {T:.0f} K")
print(f"directing field: {10 * F:.1f} MV/cm")
print(f"dye density: {density:.1f} nm^-3")
print(f"host permittivity: {eps_host:.1f}")
print("EXAMPLE, results")
print(f"mu F: {mu * F:.4f} eV")
print(f"k T: {kT:.5f} eV")
print(f"x: {x:.4f}")
print(f"mean cosine L(x): {langevin(x):.4f}")
print(f"leading reduction x^2/5: {100 * leading:.3f} percent")
print(f"next term 2x^4/63: {100 * 2 * x**4 / 63:.3f} percent")
print(f"full parallel reduction: {100 * reduction:.3f} percent")
print(f"full P/F or perpendicular reduction: {100*reduction_chord:.3f} percent")
print(f"zero-bias orientational polarizability: {polarizability:.4f} nm^3")
print(f"same in atomic units: {polarizability / bohr_nm**3:.0f} bohr^3")
print(f"dye part of permittivity at zero bias, no local-field factor: {delta_eps:.4f}")
print(f"drop of dye part under bias: {eps_drop:.4f}")
print(f"drop relative to total permittivity: {100*eps_drop/eps_total:.3f} percent")
print("NEGLECTED EFFECTS")
print(f"polarizability anisotropy, rough input: {anisotropy_volume:.2f} nm^3")
print(f"anisotropy ratio r: {r:.4f}")
print(f"anisotropy multiplies absolute F^2 drop by: {anisotropy_factor(r):.3f}")
print(f"cavity field / applied field: {g:.3f}")
print(f"applied field for this directing field, empty sphere: {10 * F / g:.2f} MV/cm")
print(f"reduction if 1 MV/cm is applied, empty sphere: {100*(1-ratio_parallel(g*x)):.2f} percent")
print(f"dipole feedback fraction a, assuming a screened Lorentz field: {feedback:.4f}")
print(f"feedback multiplies leading drop by: {feedback_factor(feedback):.3f}")
print(f"probe amplitude: {10 * F_probe:.1f} MV/cm")
print(f"weak-bias extra drop from probe p^2/20: {100 * p**2 / 20:.4f} percent")
print(f"breakdown field, rough input: {10 * F_breakdown:.1f} MV/cm applied")
print(f"x at breakdown, with cavity factor: {x_break:.3f}")
print(f"reduction at breakdown: {100*(1-ratio_parallel(x_break)):.1f} percent")
print(f"heating that mimics the reduction in the dye part alone: {heating:.1f} K")
print(f"sheet charge for a 10% field step: {sheet:.4f} uC/cm2")
print(f"bulk modulus, rough input: {bulk_modulus / 1e9:.1f} GPa")
print(f"electrode pressure: {pressure / 1e6:.3f} MPa")
print(f"clamped-film strain, negligible shear modulus and no electrostriction: {100 * strain:.4f} percent")
print("no test failed")
```

Output:

```
fourth cumulant of c: -0.13333
quadrature (1-3L')/x^2 at x=0.05: 0.19992
x; leading reduction; full reduction (percent)
0.25; 1.25; 1.24
0.50; 5.00; 4.81
1.00; 20.00; 17.22
2.00; 80.00; 47.81
x where leading term is 10% too large: 0.789
EXAMPLE, rough inputs
dipole: 0.17 e nm
temperature: 400 K
directing field: 1.0 MV/cm
dye density: 0.1 nm^-3
host permittivity: 4.0
EXAMPLE, results
mu F: 0.0170 eV
k T: 0.03447 eV
x: 0.4932
mean cosine L(x): 0.1618
leading reduction x^2/5: 4.865 percent
next term 2x^4/63: 0.188 percent
full parallel reduction: 4.683 percent
full P/F or perpendicular reduction: 1.585 percent
zero-bias orientational polarizability: 0.4024 nm^3
same in atomic units: 2716 bohr^3
dye part of permittivity at zero bias, no local-field factor: 0.5057
drop of dye part under bias: 0.0237
drop relative to total permittivity: 0.526 percent
NEGLECTED EFFECTS
polarizability anisotropy, rough input: 0.05 nm^3
anisotropy ratio r: 0.0207
anisotropy multiplies absolute F^2 drop by: 0.831
cavity field / applied field: 1.333
applied field for this directing field, empty sphere: 0.75 MV/cm
reduction if 1 MV/cm is applied, empty sphere: 8.09 percent
dipole feedback fraction a, assuming a screened Lorentz field: 0.0421
feedback multiplies leading drop by: 1.138
probe amplitude: 0.1 MV/cm
weak-bias extra drop from probe p^2/20: 0.0122 percent
breakdown field, rough input: 2.0 MV/cm applied
x at breakdown, with cavity factor: 1.315
reduction at breakdown: 27.0 percent
heating that mimics the reduction in the dye part alone: 19.7 K
sheet charge for a 10% field step: 0.0399 uC/cm2
bulk modulus, rough input: 3.0 GPa
electrode pressure: 0.199 MPa
clamped-film strain, negligible shear modulus and no electrostriction: 0.0066 percent
no test failed
```
